# Joint density and electron-number updates at fixed electrode potential

## What a shift of the potential can do

Raise the potential energy of every electron in an electrode by the same amount $s$, and raise the electron chemical potential $\mu$ by $s$ as well. Every level keeps its distance from $\mu$, so the density does not change. A uniform potential shift therefore acts as the opposite shift of $\mu$. At fixed electron number it has no effect; at fixed $\mu$ it moves electrons in or out of the electrode.

Two quantities govern this exchange. The quantum capacitance $C_q$ says how many electrons enter per unit rise of $\mu$ when the potential is frozen. An electrostatic capacitance $C$ says how many electrons raise the potential by one unit. Both are numbers per energy, so a dimensionless stability criterion built from these two alone can contain only $C_q/C$.

I use atomic units with $e=1$ in the derivation; multiplying these capacitances by $e^2$ gives the usual ones. The electrode potential is $U=-\mu/e+\text{const}$. The potential is zero in the bulk electrolyte, whose ions balance the electrode charge. Some fixed reference for the potential is needed to give $\mu$ and $C$ definite values for a charged electrode.

## One cell, then two

Let one number $N$ describe the electrode. The charge raises the potential energy by $N/C$, and the levels respond linearly:

$$N_{\rm out}=C_q\left(\mu-\frac NC\right),\qquad R=N_{\rm out}-N .$$

Plain mixing replaces $N$ by $N+\alpha R$. Since $dR/dN=-(1+C_q/C)$, an error is multiplied by $1-\alpha(1+C_q/C)$ at each update. Its magnitude is below one for

$$0<\alpha<\frac{2}{1+C_q/C}.$$

With $C_q=10$ and $C=1$ the limit is $2/11$. The failure is charge sloshing between electrode and reservoir: a small deficit of electrons lowers the potential, and the levels answer with a surplus ten times as large as the deficit. Dividing the residual by its known slope cures it:

$$\delta N=\frac{R}{1+C_q/C}.$$

In this linear model one such update reaches the solution.

A density also has a shape. Take two cells with

$$K=\begin{pmatrix}1.1&0.9\\0.9&1.1\end{pmatrix},\qquad
X=\begin{pmatrix}5&0\\0&5\end{pmatrix},$$

where $K$ turns density into potential and $-X$ turns potential into output density at fixed $\mu$. An error is multiplied by $1-\alpha(1+XK)$. For the uniform vector $(1,1)$, $K$ has eigenvalue 2, so $1+XK$ has eigenvalue $1+5\times2=11$. For $(1,-1)$ these are $0.2$ and $1+5\times0.2=2$. The first channel changes the electron number and the second does not.

Added electrons enter in the proportions $f=(\tfrac12,\tfrac12)$. Let the residual be $R=(3,1)$. Then $KR=(4.2,3.8)$, and the potential it creates, averaged over $f$, is 4. With $C_q=10$ and $C=1$ in series, $C_s=10/11$. Correct only the number channel:

$$\delta n=(3,1)-\frac{10}{11}\,4\,\left(\tfrac12,\tfrac12\right)=(1.18,-0.82).$$

The number changes by $4/11=0.36$ instead of 4. The full Newton step would also halve the antisymmetric part and give $(0.68,-0.32)$. The joint update leaves that part to ordinary damping, because at fixed electron number the same difficulty is present.

## The general response

On a finite grid, let $n$ hold the electrons per cell and let $\mathbf 1$ be the vector of ones, so $N=\mathbf 1^\top n$. The potential is $v=v_{\rm ext}+Kn$. The matrix $K$ contains the Hartree interaction and the linear electrolyte response, and is assumed symmetric and positive definite. An exchange-correlation kernel may be included if it preserves this property. Common local kernels are negative and may destroy it; the bounds and the convergence proof below then no longer follow.

At temperature $T>0$, let $F(\varepsilon)$ be the occupation of a level, decreasing with energy. First-order perturbation theory gives, for a potential change $u$,

$$u^\top Xu=-\sum_{ij}\frac{F_i-F_j}{\varepsilon_i-\varepsilon_j}\,|u_{ij}|^2\ge0,$$

with $F'$ replacing the quotient at equal energies. Thus $X$ is symmetric and positive semidefinite.

Define $g=\partial n_{\rm out}/\partial\mu$ at fixed $v$. The shift symmetry reads $n_{\rm out}[v+s\mathbf 1,\mu+s]=n_{\rm out}[v,\mu]$. Its derivative at $s=0$ is $-X\mathbf 1+g=0$, hence

$$X\mathbf 1=g,\qquad C_q=\mathbf 1^\top g,\qquad f=\frac g{C_q},\qquad \frac1{C_f}=f^\top Kf .$$

The capacitance $C_f$ belongs to charge distributed like the thermal local density of states.

At fixed number, $\mu$ must adjust. Setting the sum of $-X\delta v+g\,\delta\mu$ to zero gives $\delta\mu=g^\top\delta v/C_q$. The fixed-number response matrix is therefore

$$X_N=X-\frac{gg^\top}{C_q},\qquad X_N\mathbf 1=0 .$$

It is also positive semidefinite, because Cauchy-Schwarz gives $(\mathbf 1^\top Xu)^2\le(\mathbf 1^\top X\mathbf 1)(u^\top Xu)$. The two ensembles differ by one rank-one term, and that term carries the number change.

## Why plain mixing fails

Near the solution, plain mixing multiplies an error by $1-\alpha(1+XK)$. A change of basis by $K^{1/2}$ turns $1+XK$ into the symmetric matrix

$$1+K^{1/2}XK^{1/2}=1+aa^\top+B,$$

$$a=\frac{K^{1/2}g}{\sqrt{C_q}},\qquad B=K^{1/2}X_NK^{1/2}.$$

All eigenvalues are real and at least one. Let $\lambda$ be the largest, and let $\lambda_N$ be the largest eigenvalue of $1+B$, the corresponding quantity at fixed number. Linear stability requires $0<\alpha<2/\lambda$. The rank-one part has norm

$$a^\top a=\frac{g^\top Kg}{C_q}=C_q\,f^\top Kf=\frac{C_q}{C_f}.$$

Adding a positive semidefinite matrix cannot lower the largest eigenvalue, and the largest eigenvalue of a sum cannot exceed the sum of the largest ones. Therefore

$$\max\left(1+\frac{C_q}{C_f},\lambda_N\right)\le\lambda\le\lambda_N+\frac{C_q}{C_f}.$$

If $C_q/C_f$ is large compared with $\lambda_N$, quantum capacitance sets the permitted mixing. In a thick metal film $C_q$ grows in proportion to the thickness, while $C_f$ falls, because charge shaped like $g$ fills the whole film and $K$ does not contain the metal's own screening. The limit on $\alpha$, which is at most $2/(1+C_q/C_f)$, then falls faster than the inverse thickness. In such a film $\lambda_N$ also grows as the square of the thickness: for a local response and an electrolyte on one side, $C_q/C_f$ tends to only about $\pi^2/3$ times $\lambda_N$. Removing the number channel, as below, then gains only a fixed factor, and ordinary charge sloshing still needs its own preconditioner. When $\mu$ lies deep in a gap, $C_q$ tends to zero and the fixed-number limit returns.

## The joint update

Newton's equation is $(1+XK)\delta n=R$. Keep only the rank-one part of $X$:

$$\delta n+\frac{g\,(g^\top K\delta n)}{C_q}=R .$$

Multiply from the left by $g^\top K$ and use $g^\top Kg/C_q=C_q/C_f$:

$$g^\top K\delta n=\frac{g^\top KR}{1+C_q/C_f}.$$

Insert this into the previous equation and write $g=C_qf$:

$$\boxed{\delta n=R-C_s f\,(f^\top KR)},\qquad C_s=\frac{C_qC_f}{C_q+C_f}.$$

The number changes together with the density, by $\delta N=\mathbf 1^\top R-C_s f^\top KR$. If $R=rf$, this becomes $\delta N=r/(1+C_q/C_f)$, the one-cell rule. No separate loop over $N$ is needed. Nor is $X$: one diagonalization supplies both $n_{\rm out}$ and $g$.

To find what remains, write the update as $\delta n=M^{-1}R$ with $M=1+gg^\top K/C_q$. Since $1+XK=M+X_NK$, the error matrix for damping $\alpha$ is $1-\alpha(1+M^{-1}X_NK)$. The variation of $M^{-1}$ itself does not enter at first order, because it multiplies $R=0$. In the $K^{1/2}$ basis $M$ becomes $A=1+aa^\top$, and the eigenvalues of $A^{-1}B$ lie within the range of

$$0\le\frac{w^\top Bw}{w^\top Aw}\le\frac{w^\top Bw}{w^\top w}\le\lambda_N-1 .$$

The joint update thus has all its eigenvalues between 1 and $\lambda_N$. In this local sense, fixed potential is no harder than fixed number. The full step can still fail if the largest joint eigenvalue, $\lambda_J$, exceeds 2.

## A guard for distant starts

Let $\Omega_0[v,\mu]$ be the grand potential of independent electrons, with $\partial\Omega_0/\partial v=n_{\rm out}$. Define

$$W(n)=\Omega_0[v_{\rm ext}+Kn,\mu]-\tfrac12n^\top Kn .$$

Its gradient is $Kn_{\rm out}-Kn=KR$. Differentiating again gives the Hessian $-K-KXK$, which is negative definite. The self-consistent density is therefore the unique maximum of $W$. For the Hartree model, $W$ is there the grand potential. Because $W$ is stationary in $n$, $dW/d\mu=\partial\Omega_0/\partial\mu=-N$.

The joint direction $p=M^{-1}R$ points uphill, since

$$p^\top KR=R^\top\left(K^{-1}+\frac{gg^\top}{C_q}\right)^{-1}R>0 .$$

Start with step length $s=1$ and halve it until the new residual satisfies $p^\top KR_{\rm new}\ge0$. This quantity is the slope $w'(s)$ of $W$ along the step.

The rule guarantees progress. At $T>0$ on a finite grid $X$ is bounded, so $w'(t)\ge w'(0)-\ell t$, where $\ell$ is a constant times $|p|^2$. Set $t_*=w'(0)/\ell$. Either $s=1$ was accepted, or $2s$ was rejected with a negative slope, so that $2s>t_*$. By concavity the slope is nonnegative all the way to $s$. With $\tau=\min(s,t_*)$,

$$W_{\rm new}-W_{\rm old}\ge\int_0^\tau[w'(0)-\ell t]\,dt\ge\tfrac12w'(0)\,\tau .$$

Both $w'(0)$ and $|p|^2$ are bounded above and below by multiples of $|R|^2$, so $t_*$ has a positive lower bound. Since $W$ is bounded above, its increases must tend to zero, hence $R\to0$. Strong concavity then carries $n$ to the solution from any start.

The guard has a price. In the linear regime the slope after a full step is

$$p^\top K[M-(1+XK)]p=-p^\top KX_NKp\le0,$$

so $s=1$ is rejected whenever the shape channel is active. The accepted step is then at most $\tfrac12$, and an error with eigenvalue 1 shrinks by no more than half per update. Close to the solution, the fixed damping $2/(1+\lambda_J)$ has the worst error factor $(\lambda_J-1)/(\lambda_J+1)$, which is smaller than $\tfrac12$ when $\lambda_J<3$.

The algorithm is:

1. From $n$, form $v=v_{\rm ext}+Kn$, diagonalize, and compute $n_{\rm out}$ and $g$ at the prescribed $\mu$.
2. Form $R$ and stop if it is small enough.
3. Compute the boxed $\delta n$ and apply it with the guard, or with fixed damping near convergence.
4. Take $N=\mathbf 1^\top n$ from the new density and repeat.

## The capacitance after convergence

A slow change of $\mu$ gives $\delta n=g\,\delta\mu-XK\delta n$, hence

$$C_d=\frac{dN}{d\mu}=\mathbf 1^\top(1+XK)^{-1}g .$$

Let $u$ solve $(1+KX)u=\mathbf 1$. Then $C_d=\mathbf 1^\top Xu$, which is both the maximum of $2g^\top u-u^\top(X+XKX)u$ and the minimum of $u^\top Xu+(\mathbf 1-u)^\top K^{-1}(\mathbf 1-u)$. Insert the trial vector $u=t\mathbf 1$ in each and optimize $t$:

$$\frac{C_qC_f}{C_q+C_f}\le C_d\le\frac{C_qC_{\rm geo}}{C_q+C_{\rm geo}},\qquad C_{\rm geo}=\mathbf 1^\top K^{-1}\mathbf 1 .$$

The lower bound is the $C_s$ of the joint update. After a small change of $\mu$ from a converged solution, the first full joint update therefore predicts the number change with the added charge frozen in the shape $f$; the true response also lets that shape relax.

## A SrTiO3 film in an electrolyte

Consider an undoped 10 nm film at 298 K, with relative permittivity 300, three equivalent bands and effective mass 1.51 electron masses. These are rough typical values. This is a reduced Hartree model of the self-consistency problem, not an all-electron calculation. Motion normal to the film is quantized between hard walls, in-plane motion is free, and the substrate side carries no field. The blocking electrolyte has a compact layer of 10 and a diffuse layer of 154.7 µF/cm², giving 9.39 µF/cm² in series. Energies are measured from the band edge of the neutral film.

With everything but $\mu$ held fixed:

| $\mu$ (eV) | $C_q$ (µF/cm²) | $C_f$ (µF/cm²) | $\lambda$ | $2/\lambda$ |
|---|---|---|---|---|
| −0.2 | 0.286 | 8.33 | 1.03 | 1.93 |
| 0.0 | 26.9 | 8.41 | 4.21 | 0.475 |
| 0.1 | 53.0 | 8.47 | 7.27 | 0.275 |
| 0.3 | 108.6 | 8.58 | 13.7 | 0.146 |
| 0.5 | 163.2 | 8.66 | 19.9 | 0.101 |

The electrostatic capacitance hardly moves; the filling of the bands drives the loss of stability. In each row the limit was tested by iterating the nonlinear equations from a slightly disturbed solution. At 5% below the limit the residual fell more than tenfold within 60 updates. At 5% above, it finally grew by a factor 1.1 per update, as $\alpha\lambda-1=1.05\times2-1$ requires.

At $\mu=0.5$ eV the film holds $2.86\times10^{13}$ electrons/cm², or 4.6 µC/cm². Here $C_q/C_f=163.2/8.66=18.9$, so $\lambda$ must lie between 19.86 and 20.36; it is 19.88. The joint update has $\lambda_J=1.48$, below the fixed-number value $\lambda_N=1.50$. The differential capacitance is 8.32 µF/cm², between the bounds 8.22 and 8.85.

Now raise $\mu$ from 0.499 to 0.500 eV, starting from the converged earlier density. The raw output asks for $1.034\times10^{12}$ more electrons/cm². The joint step adds $5.06\times10^{10}$, and the converged change is $5.19\times10^{10}$. One update thus gets the number change right to 3%, where the raw output is twenty times too large. The frozen shape accounts for 1.2%, as the ratio 8.22/8.32 of the lower bound to the true capacitance shows; the rest comes from the finite size of the step.

For eigenvalues between 1 and $\lambda$, the damping $2/(1+\lambda)$ minimizes the worst error factor, which is then $(\lambda-1)/(\lambda+1)$. This is 0.904 for plain mixing and, with $\lambda_J$ in place of $\lambda$, 0.195 for the joint update. Reducing the residual from about $10^{12}$ to $10^5$/cm², seven decades, should take about 160 and 10 updates. The runs took 161 and 10.

Plain mixing with $\alpha=0.3$ does not converge: after five updates its residual is 54 times the initial one. The linear factor $0.3\times19.88-1=4.96$ would give about 3000. It cannot persist that long. After three updates the initial deficit of $5\times10^{10}$/cm² would have become a surplus of about $6\times10^{12}$/cm². The linear output would then fall short by about nineteen times this surplus, which is more than the film holds, whereas the true output cannot be negative. The growth therefore saturates, and the iteration goes on oscillating irregularly within bounds.

If only the thickness is changed, to 60 nm, $\lambda_J$ becomes about 2.9. The unguarded full step then diverges from a slightly disturbed solution, while the guarded iteration converges in 31 updates from a uniform start. The 10 nm film needs 30 under the same rule. The counts are nearly equal because the guard accepts $s=\tfrac12$ each time, so the rate is set by the halving, and each update costs two diagonalizations. What limits the full step is no longer quantum capacitance but the response of the shape.

## What a real interface would change

The electron density is in the rough range of electrolyte-gated SrTiO3, $10^{13}$ to $10^{14}$/cm². Anisotropic band masses change $N$ by only −0.15%, and a film at 350 K with permittivity 251 by +1.1%. The cubic dielectric term is 3.9% of the surface field of 0.17 MV/cm, and nonlinear point ions change the diffuse-layer drop from 29.6 to 28.2 mV. The Debye length is only 0.21 nm, less than the size of typical ions, so this continuum diffuse layer is itself a rough model; most of the voltage drops across the compact layer. A real surface more seriously breaks the assumption of uniform permittivity: an extra 1 nm layer of permittivity 30 lowers $N$ by 24%, yet leaves $\lambda$ at 20.6. Exchange is uncertain too. Its zero-temperature scale at the peak density is 1.3 meV with static screening but 80 meV if only fast screening, with permittivity 5, acts. Treated as a rigid band shift, the latter would move $N$ by about $C_d\times80$ mV, or 15%. This overestimates the effect: at 298 K these electrons are close to nondegenerate, which weakens exchange by more than half. Correlation is left out of this estimate, and with permittivity 5 it would not be small at this density.

The compact layer carries 0.46 V, which over a rough 0.5 nm is 9 MV/cm. Whether a given liquid survives this is outside the model. For a 3 eV barrier of that width the tunnelling factor is $1.4\times10^{-4}$, so a blocking interface also requires that suitable electron acceptors be scarce. Reactions and oxygen loss would add charge that this equilibrium calculation does not contain. The remaining values are in the numerical output.

## Calculated quantities

```
INPUTS (rough typical values)
film 10 nm, permittivity 300, T 298.15 K
masses light 0.7, heavy 7.0, mean 1.508 m_e; 3 bands
liquid: permittivity 36, salt 1.0 mol/L, Debye 0.206 nm
compact 10.0, diffuse 154.7, series 9.393 uF/cm2
SCAN: mu eV | N 1e13/cm2 | Cq, Cf uF/cm2 | lam | lamN | max mixing
 -0.2 | 0.0046 | 0.286, 8.333 | 1.034 | 1.001 | 1.9336
  0.0 | 0.4371 | 26.923, 8.407 | 4.207 | 1.084 | 0.4754
  0.1 | 0.8713 | 53.013, 8.471 | 7.267 | 1.167 | 0.2752
  0.3 | 1.8388 | 108.616, 8.578 | 13.677 | 1.340 | 0.1462
  0.5 | 2.8615 | 163.248, 8.656 | 19.879 | 1.501 | 0.1006
MAIN CASE mu = 0.5 eV (electrode 0.5 V negative of band edge)
N 2.8615 e13/cm2, charge 4.585 uC/cm2
Cq/Cf 18.860; lower, upper bound on lam 19.860, 20.361
largest joint-update eigenvalue 1.4845
capacitance: lower 8.2200, true 8.3219, upper 8.8454 uF/cm2
capacitance from converged N(mu) 8.3219 uF/cm2
geometric capacitance 9.3521 uF/cm2
guarded joint iterations from uniform start 30
STEP OF 1 mV
change of N: raw 1034.030, joint 50.578, true 51.938 e9/cm2
best damping: plain 0.0958, joint 0.8050
updates to 1e5/cm2 residual: plain 161, joint 10
plain mixing 0.3: residual grows 53.9 times in 5 updates
THICK FILM 60 nm
lam 21.641, lamN 2.967, joint 2.877
guarded joint iterations 31
CHECK OF GRID AND NEGLECTED EFFECTS
N change on doubling the grid -0.0063 %
anisotropic t2g masses: N -0.15 %, lam 19.791
350 K, permittivity 251: N +1.14 %, lam 17.742
extra 1 nm layer, permittivity 30: N -23.68 %, lam 20.631
surface field in film 0.1726 MV/cm
cubic dielectric term (7e9 V m5/C3) 3.91 % of field
peak density 6.776e+19 /cm3; kT 25.69 meV
exchange: permittivity 300 1.34 meV, 5 80.2 meV
Cq over Boltzmann value N/kT 0.915
diffuse-layer drop: linear 29.63, nonlinear 28.19 mV
3 eV barrier: decay length 0.113 nm, tunnel factor over 0.5 nm 1.4e-04
compact layer: drop 0.4585 V, field over 0.5 nm 9.17 MV/cm
```
